# Does uniform-film XPS give the true loading of sparse islands?

**Question**

I am testing area-selective atomic layer deposition of TiO₂. The growth surface carries a 10 nm film. The nongrowth surface is passivated SiO₂, and after the same number of cycles I measure its Ti 2p signal by XPS at normal emission. Relative to a thick TiO₂ film the signal is about 2%. With an attenuation length of 2 nm, the usual uniform-film formula converts this into 0.04 nm of TiO₂.

Microscopy shows that the unwanted oxide is not a film. It sits in scattered, flat-topped islands about 10 nm high. My reasoning is that XPS averages over a spot far larger than the islands, so it should still count the titanium atoms, and 0.04 nm should be the correct average thickness even though no such film exists. The substrate signal agrees with 0.04 nm too. May I use this number for the nongrowth loading and for the selectivity?

**Answer**

No. The large spot does average over the surface, but it averages the *escaping electrons*, not the atoms. Electrons from the lower part of a tall island are mostly lost, and the uniform-film formula corrects for the losses in a thin film, where there are hardly any. To find the size of the error, one has to calculate the signal of the islands and then analyse it as you did.

**What the islands emit**

Let $h$ be the island height, $\theta$ the covered fraction of the surface and $\lambda$ the attenuation length of the film line. I assume straight-line exponential attenuation, a narrow acceptance angle around the surface normal, and islands with the density of the reference film. The loading is the oxide volume per unit surface area,

$$N=\theta h ,$$

which is a length. Multiplied by the number density of titanium, it gives atoms per area.

An electron that starts at height $z$ in an island must cross a thickness $h-z$ of oxide, and it escapes without loss with probability $e^{-(h-z)/\lambda}$. A layer $dz$ therefore contributes in proportion to $e^{-(h-z)/\lambda}dz$. For a very thick film the sum of these contributions over the depth $u$ is $\int_0^\infty e^{-u/\lambda}du=\lambda$. Relative to this reference, the signal from the covered area is

$$\frac1\lambda\int_0^h e^{-(h-z)/\lambda}\,dz
=\frac1\lambda\int_0^h e^{-u/\lambda}\,du
=1-e^{-h/\lambda}\equiv p ,$$

with $u=h-z$. The bare area gives no film signal, so the surface average is

$$y=\theta p=\theta\left(1-e^{-h/\lambda}\right).$$

For $h\ll\lambda$ one has $p\approx h/\lambda$ and $y\approx\theta h/\lambda=N/\lambda$. In this regime XPS does count atoms, however they are arranged. For $h\gg\lambda$ one has $p\approx1$ and $y\approx\theta$: the signal measures the covered area and says almost nothing about the height.

**What the uniform-film formula returns**

A uniform film of thickness $d$ has the signal $1-e^{-d/\lambda}$. Setting this equal to the measured $y$ gives

$$e^{-d_{\rm app}/\lambda}=1-y
\quad\Longrightarrow\quad
d_{\rm app}=-\lambda\ln\left[1-\theta\left(1-e^{-h/\lambda}\right)\right].$$

The underestimation factor is $F=N/d_{\rm app}$. For sparse islands $\theta p$ is small, and $-\ln(1-\epsilon)=\epsilon+\epsilon^2/2+\dots$ gives

$$d_{\rm app}=\lambda\theta p\left(1+\frac{\theta p}{2}+\dots\right).$$

Dividing $\theta h$ by this, and using $1/(1+\epsilon/2)\approx1-\epsilon/2$, one finds

$$F\approx\frac{h/\lambda}{1-e^{-h/\lambda}}\left(1-\frac{\theta p}{2}\right).$$

With $h=10$ nm and $\lambda=2$ nm, $h/\lambda=5$ and $e^{-5}=0.00674$. The sparse limit is $F=5/0.99326=5.03$.

**Why the substrate signal agrees**

If the substrate line has the same attenuation length, its signal relative to a clean substrate is the sum of the bare and the covered areas:

$$(1-\theta)+\theta e^{-h/\lambda}=1-\theta\left(1-e^{-h/\lambda}\right)=1-y .$$

The equivalent uniform film transmits $e^{-d_{\rm app}/\lambda}$, which is also $1-y$. For equal attenuation lengths the agreement is thus an identity and no evidence for a film. If the substrate length were 2.5 nm, the substrate signal alone would give 0.050 nm instead of 0.040 nm. To see this difference, however, one would have to measure the substrate signal to better than 0.4%.

With equal lengths, the film-to-substrate ratio brings nothing new either. For a uniform film it is

$$Q=\frac{1-e^{-d/\lambda}}{e^{-d/\lambda}}=e^{d/\lambda}-1,$$

so the analysis gives $d=\lambda\ln(1+Q)$. The islands have $Q=y/(1-y)$, hence $1+Q=1/(1-y)$, and the result is the same $d_{\rm app}$.

**Your numbers**

I take $\theta=0.02$, which reproduces your signal:

$$y=0.02\times0.99326=0.0199 .$$

The two thicknesses are

$$N=0.02\times10\ \text{nm}=0.200\ \text{nm},\qquad
d_{\rm app}=-(2\ \text{nm})\ln(1-0.0199)=0.0401\ \text{nm}.$$

Their ratio is 4.98, slightly below the sparse limit because of the factor $1-\theta p/2\approx0.99$.

For an oxide density of roughly 3.8 g/cm³ there are nearly 29 titanium atoms per nm³. The true loading is then $5.7\times10^{14}$ Ti/cm², while the uniform-film analysis reports $1.15\times10^{14}$ Ti/cm².

For the selectivity I use

$$S=\frac{G-N}{G+N},$$

where $G=10$ nm is the loading on the growth surface. The true value is $9.8/10.2=0.961$; with $d_{\rm app}$ in place of $N$ it becomes 0.992. The two look close, but the quantity of interest is the shortfall from perfect selectivity,

$$1-S=\frac{2N}{G+N},$$

which is 0.039 in truth and 0.008 in the analysis. The thickness $G$ should come from a method that still responds at 10 nm, such as ellipsometry or X-ray reflectivity, since the XPS film signal there is already 99.3% of its limit.

The trend with cycle number can mislead as well. If the islands doubled in height to 20 nm at fixed coverage, the loading would rise from 0.200 to 0.400 nm, but $d_{\rm app}$ only from 0.0401 to 0.0404 nm. Real islands usually widen as they grow, and the signal then rises through $\theta$. Once the islands are much taller than $\lambda$, it follows the area rather than the volume.

**When the factor is not five**

Five is the value for sparse, flat islands with $h/\lambda=5$. It is not a general correction factor.

*Low islands.* Expanding the exponential for small $x=h/\lambda$ gives

$$\frac{x}{1-e^{-x}}=\frac{1}{1-x/2+\dots}\approx1+\frac{h}{2\lambda}.$$

With $\lambda=2$ nm, the sparse factor is 1.13 for islands 0.5 nm high, 1.58 for 2 nm and 2.72 for 5 nm.

*Dense islands.* At fixed $h=10$ nm, $F$ is 4.78 for $\theta=0.1$, 3.64 for $\theta=0.5$, 2.01 for $\theta=0.9$ and 1 for a closed film. It passes through 4 at $\theta=0.38$. The closed layer is the case for which the formula was made, and there $d_{\rm app}=h$.

*Uneven heights.* The sign of the error at normal emission does not depend on the islands being flat. Let the local height $t$ vary over the surface, with $t=0$ on bare parts, and let $\langle\cdot\rangle$ be the surface average. Adding up columns as before gives

$$e^{-d_{\rm app}/\lambda}=\left\langle e^{-t/\lambda}\right\rangle .$$

The curve $e^{-t/\lambda}$ lies above its tangent at the mean height $\langle t\rangle$:

$$e^{-t/\lambda}\ge e^{-\langle t\rangle/\lambda}\left[1-\frac{t-\langle t\rangle}{\lambda}\right].$$

On averaging, the term in $t-\langle t\rangle$ vanishes. Hence $e^{-d_{\rm app}/\lambda}\ge e^{-\langle t\rangle/\lambda}$, or

$$d_{\rm app}\le\langle t\rangle=N .$$

Equality requires $t=\langle t\rangle$ everywhere, since the curve touches its tangent at that point alone. Within this model, then, the uniform-film result at normal emission is a lower bound on the loading.

*Rounded islands.* An island that grows at equal speed in all directions from a point on the surface becomes a hemisphere. Let its radius be $R$. At distance $r$ from its axis the column height is $t=\sqrt{R^2-r^2}$, so that $r\,dr=-t\,dt$. The signal of one island, as an equivalent area of thick film, is

$$\int_0^R2\pi r\left(1-e^{-t/\lambda}\right)dr
=2\pi\int_0^R t\left(1-e^{-t/\lambda}\right)dt .$$

The first term gives $\pi R^2$. For the second, integration by parts gives

$$\int_0^R t\,e^{-t/\lambda}dt=\lambda^2\left[1-e^{-R/\lambda}\left(1+\frac R\lambda\right)\right].$$

In the sparse limit $d_{\rm app}\approx\lambda y$, so each island counts as a volume $\lambda$ times its equivalent area. Dividing the true volume $2\pi R^3/3$ by this yields

$$F=\frac{2R^3/3}{\lambda\left\{R^2-2\lambda^2\left[1-e^{-R/\lambda}(1+R/\lambda)\right]\right\}} .$$

For $R=10$ nm and $\lambda=2$ nm the bracket is $1-6\times0.00674=0.960$, and

$$F=\frac{666.7}{2\,(100-8\times0.960)}=3.61 .$$

The factor is smaller than for a flat island of the same peak height because much of the hemisphere's area carries shorter columns.

**Will tilting the sample reveal the islands?**

It may, but a comparison of two angles can fail. At an angle $\alpha$ from the normal, a depth $u$ in a flat film means a path $u/\cos\alpha$. The thick-film reference becomes $\lambda\cos\alpha$, and the uniform-film formula becomes $d_{\rm app}=-\lambda\cos\alpha\,\ln(1-y)$. A real uniform film gives the same $d_{\rm app}$ at every angle in this model.

For islands so sparse that they do not shadow one another, let $s$ be the path inside the island towards the detector. The signal is

$$y=\frac{1}{A\,\lambda\cos\alpha}\int e^{-s/\lambda}\,dV ,$$

where the integral runs over all island volume on an area $A$. To first order in $y$, $d_{\rm app}=\lambda\cos\alpha\,y$, and the cosine cancels:

$$d_{\rm app}=\frac1A\int e^{-s/\lambda}\,dV,\qquad
F=\frac{1}{\langle e^{-s/\lambda}\rangle_V}.$$

The average is over the island volume. The analysis counts each atom with its escape probability, which is the whole error in one expression. Since this probability cannot exceed one, $F\ge1$ at any angle in the sparse limit.

Now divide a disc of radius $r$ and height $h$ into thin lines that point to the detector. A line of length $L$ inside the disc contributes $\int_0^Le^{-s/\lambda}ds=\lambda(1-e^{-L/\lambda})$ per unit cross-section. If almost all lines are much longer than $\lambda$, this is $\lambda$, and the disc contributes $\lambda$ times its projected area. The top projects to $\pi r^2\cos\alpha$ and the visible side wall to $2rh\sin\alpha$. With $\theta/(\pi r^2)$ discs per unit area,

$$d_{\rm app}\approx\theta\lambda\left[\cos\alpha+\frac{2h}{\pi r}\sin\alpha\right].$$

For very wide islands the second term is negligible, and $d_{\rm app}$ falls as $\cos\alpha$. With $r=1000$ nm and the other parameters unchanged, the full calculation gives 0.0204 nm at 60°, half the normal-emission value. That contradicts a uniform film.

For $r=h=10$ nm the bracket at 60° is $0.50+0.55=1.05$: the side walls replace what the top has lost. The full calculation gives 0.0383 nm, below the estimate of 0.042 nm because lines near the edges are short. This is within 5% of the 0.0401 nm found at normal emission, so the two angles together would suggest a uniform film.

The coincidence depends on the shape. In the long-line estimate the two angles agree when

$$\frac hr=\frac\pi2\,\frac{1-\cos\alpha}{\sin\alpha}=\frac\pi2\tan\frac\alpha2 ,$$

which is 0.91 for 60°; the full calculation at $h=10$ nm and $\lambda=2$ nm moves this to about 1.1. At intermediate angles the bracket is larger, 1.18 at 30° for $h=r$, and short edge lines reduce the excess: the full calculation lies 8% above the normal-emission value at 30° and 13% below it at 70°. A full angular series could therefore show a deviation, provided that a film signal of about 2% can be measured to a few per cent of itself.

**How to obtain the loading**

One intensity cannot fix both $\theta$ and $h$. If the islands are flat and their height is known, for instance from atomic force microscopy, solve $y=\theta(1-e^{-h/\lambda})$ for $\theta$ and multiply by $h$:

$$N=\frac{h\,y}{1-e^{-h/\lambda}} .$$

As a numerical check, I placed ten discs of radius 10 nm and height 10 nm on a 400 nm × 400 nm map with 1 nm pixels. Counting pixels gives a coverage of 0.01975 and a loading of 0.1975 nm. The signal was summed over depth in every pixel, and the uniform thickness with the same signal was found by root finding. It is 0.0396 nm. The formula above, applied to the same signal, restores 0.1975 nm.

For tall islands $y\approx\theta$, so a relative error in the height passes almost unchanged into $N$. If the heights vary but nearly all columns are much taller than $\lambda$, use the area-weighted mean height of the islands. Without reliable heights, choose a method whose signal is proportional to the number of atoms at all depths of the island, such as Rutherford backscattering.

**How close is the model to a real sample?**

An attenuation length of 2 nm is a rough but reasonable value for Ti 2p electrons in TiO₂ excited by Al Kα radiation. The coverage and the disc radius are round choices; together they mean $6.4\times10^9$ islands per cm². If islands gain height at the same rate as the growth film, one as high as that film nucleated near the start of the process. Islands that nucleate later are then lower, and their factor is smaller.

The island shape matters: hemispheres of the same peak height would lower the factor from 5.03 to 3.61, so it is worth checking how flat the tops in your images really are. The attenuation length matters too. If it is 1.6 nm or 2.4 nm, in the sample and in the analysis alike, the sparse factor for flat islands is 6.26 or 4.23.

The remaining corrections that I have sized are smaller. Each is applied separately to the flat discs with $\theta=0.02$, for which $F=4.98$:

- An acceptance cone of 15° half-angle lets in electrons from the side walls of the 10 nm discs, and $F$ becomes 4.65 if the normal-emission formula is kept in the analysis (4.73 if the uniform-film formula is averaged over the cone as well).
- A substrate attenuation length of 2.5 nm, used in the line-ratio analysis, gives 4.97. The substrate signal is close to one for sparse islands, so the attenuation length assigned to it hardly matters.
- Suppose that a 0.3 nm passivation layer, with an attenuation length of 3 nm, covers the whole substrate, but the substrate reference was taken without it. The substrate line is weakened by $e^{-0.1}=0.905$, the line ratio is too large by $1/0.905$, and $F$ falls to 4.51. A reference measured on a passivated blank removes this effect.

Elastic scattering enters here only through the effective value of $\lambda$. Surface contamination, and a difference in density between islands and reference film, are not included.

For your sample, 0.04 nm is thus the thickness of a uniform film that would give the same signal. If the islands are flat and 10 nm high, the loading is near 0.20 nm; if they are rounded, the same signal means less, and their measured shape has to enter the analysis. The numerical output below lists the main computed values.

## Calculated quantities

```
Attenuation length: 2.0 nm
Island height: 10.0 nm; disc radius: 10.0 nm
Covered fraction: 0.020
Island density: 6.37e+09 cm^-2
exp(-h/lambda): 0.00674
Film signal / thick-film signal: 0.01987
True loading: 0.2000 nm
Apparent uniform thickness: 0.0401 nm
Factor at this coverage: 4.984
Factor in sparse limit: 5.034
Oxide density (rough): 3.8 g/cm3
Ti number density: 28.65 nm^-3
True Ti loading: 5.73 x 1e14 cm^-2
Apparent Ti loading: 1.15 x 1e14 cm^-2
Growth-surface film: 10.0 nm
True selectivity: 0.9608
Apparent selectivity: 0.9920
Pixel map: coverage 0.01975, loading 0.19750 nm
Pixel map: apparent 0.03962 nm, restored 0.19750 nm
Factor at coverage 0.1, height 10 nm: 4.780
Factor at coverage 0.5, height 10 nm: 3.642
Factor at coverage 0.9, height 10 nm: 2.006
Factor at coverage 1.0, height 10 nm: 1.000
Coverage where factor falls to 4: 0.383
Sparse factor at height 0.5 nm: 1.130
Sparse factor at height 2.0 nm: 1.582
Sparse factor at height 5.0 nm: 2.724
Height doubled to 20 nm: true loading 0.4000 nm
Height doubled to 20 nm: apparent 0.0404 nm
Compact discs at 60 deg: apparent 0.0383 nm
Wide discs (radius 1000 nm) at 60 deg: apparent 0.0204 nm
Sparse factor, hemispheres of radius 10 nm: 3.610
Factor with 15 deg half-angle cone: 4.653
Factor, line ratio, substrate length 2.5 nm: 4.965
Passivation layer: 0.3 nm, its length 3.0 nm
Factor, line ratio, layer omitted from reference: 4.514
Sparse factor if attenuation length is 1.6 nm: 6.262
Sparse factor if attenuation length is 2.4 nm: 4.232
```
